\section*{Comments on the Prange--Kadanoff equation and the dc resistivity of a metal}

\paragraph{The claim.}
Let electrons of charge $-e$ scatter from equilibrium phonons, with a Migdal self-energy $\Sigma$ that depends on the direction $\hat{\mathbf k}$ and the energy $\omega$ but not on the band energy $\xi$. Then the dc conductivity contains the bare band velocity and the bare density of states, with no factor $1+\lambda$. To leading order in phonon energy over $kT$,
\begin{equation}
\rho=\frac{2\pi\lambda_{\rm tr}kT}{\hbar\,\varepsilon_0\omega_p^2},\qquad
\varepsilon_0\omega_p^2=\frac{2e^2N_0v_F^2}{3}.
\label{claim}
\end{equation}

\paragraph{Conventions.}
The symbols $\omega$, $\xi$, $\Omega$ and $\Sigma$ are energies, and $\omega$ and $\xi$ are counted from the chemical potential. The Fermi surface is a sphere with bare velocity $\mathbf v=v_F\hat{\mathbf k}$, and $N_0$ is the bare density of states per spin and volume. For a parabolic band of mass $m$ and electron density $n_e$, (\ref{claim}) gives $\varepsilon_0\omega_p^2=n_ee^2/m$. The coupling function $\alpha^2F(\hat{\mathbf k}\cdot\hat{\mathbf k}',\Omega)$ has the angular averages
\begin{equation}
a_0(\Omega)=\langle\alpha^2F\rangle_{\hat{\mathbf k}'},\qquad
a_1(\Omega)=\langle\alpha^2F\;\hat{\mathbf k}\cdot\hat{\mathbf k}'\rangle_{\hat{\mathbf k}'},
\end{equation}
and $\lambda=2\int_0^\infty d\Omega\,a_0/\Omega$, $\lambda_1=2\int_0^\infty d\Omega\,a_1/\Omega$, $\lambda_{\rm tr}=\lambda-\lambda_1$. Since $\alpha^2F\ge0$, $|a_1|\le a_0$.

\section*{Route A: integrate the kinetic equation over band energy}

\paragraph{A1. The equation before integration.}
Let $g^<$ and $g^>$ be the positive particle and hole functions, with $g^<+g^>=A$ the spectral function. Let $\Sigma^<$ and $\Sigma^>$ be the matching scattering-in and scattering-out functions, with $\Sigma^<+\Sigma^>=\Gamma$. In a uniform static field the force is $\mathbf F=-e\mathbf E$. With kinetic momentum and kinetic energy as variables, the gradient-expanded Kadanoff--Baym equation is
\begin{equation}
\{\omega-\xi-{\rm Re}\,\Sigma,\,g^<\}+\{{\rm Re}\,g,\,\Sigma^<\}
=\frac{\Sigma^<g^>-\Sigma^>g^<}{\hbar},
\label{kb}
\end{equation}
\begin{equation}
\{X,Y\}=\frac{\mathbf F}{\hbar}\cdot\left(\partial_\omega X\,\nabla_{\mathbf k}Y-\nabla_{\mathbf k}X\,\partial_\omega Y\right).
\end{equation}
The bracket already carries one power of the field, so to linear order equilibrium functions go into it. These depend on $\mathbf k$ through $\xi$, with $\nabla_{\mathbf k}\xi=\hbar\mathbf v$, and the equilibrium $\Sigma$ depends on $\omega$ alone. The left side of (\ref{kb}) becomes
\begin{equation}
\mathbf F\cdot\mathbf v\left[\partial_\omega g^<+(1-\partial_\omega{\rm Re}\,\Sigma)\,\partial_\xi g^<-\partial_\xi{\rm Re}\,g\;\partial_\omega\Sigma^<\right].
\label{left}
\end{equation}

\paragraph{A2. Where the mass factor goes.}
The factor $1-\partial_\omega{\rm Re}\,\Sigma$, which is $1+\lambda$ at low energy and temperature, multiplies a derivative with respect to $\xi$. Integrate (\ref{left}) over $\xi$ at fixed $\hat{\mathbf k}$ and $\omega$, with $v_F$ constant and the limits at infinity. The second and third terms are total derivatives of functions that vanish at both limits, so they drop out. Define
\begin{equation}
f(\hat{\mathbf k},\omega)=\int\frac{d\xi}{2\pi}\,g^<.
\end{equation}
The spectral function is a Lorentzian in $\xi$,
\begin{equation}
A=\frac{\Gamma}{(\omega-\xi-{\rm Re}\,\Sigma)^2+\Gamma^2/4},\qquad \int\frac{d\xi}{2\pi}A=1,
\end{equation}
for any width $\Gamma>0$. Hence $\int d\xi\,g^>/2\pi=1-f$, and (\ref{kb}) closes:
\begin{equation}
\hbar\,\mathbf F\cdot\mathbf v\,\partial_\omega f_0=\Sigma^<(1-f)-\Sigma^>f .
\label{pk}
\end{equation}
This is the Prange--Kadanoff equation for a uniform static field, to linear order. In equilibrium $f$ is the Fermi function $f_0(\omega)$. No step required $\Gamma$ to be small compared with $kT$, so no quasiparticles were needed.

\paragraph{A3. The self-energy is a functional of $f$.}
In the Migdal diagram the inner $\xi'$ integral also turns $g^<$ into $f$. With $n$ the Bose function at $\Omega$ and $f'$ standing for $f(\hat{\mathbf k}',\cdot)$,
\begin{equation}
\Sigma^<=2\pi\!\int_0^\infty\! d\Omega\,\big\langle\alpha^2F\,[(n+1)f'(\omega+\Omega)+nf'(\omega-\Omega)]\big\rangle_{\hat{\mathbf k}'}.
\end{equation}
$\Sigma^>$ follows on replacing $f'$ by $1-f'$ and exchanging $n$ and $n+1$. Put $f=f_0+f_1$ and keep first order. Equation (\ref{pk}) becomes
\begin{equation}
\begin{aligned}
\hbar\,\mathbf F\cdot\mathbf v\,\partial_\omega f_0=2\pi\!\int_0^\infty\! d\Omega\,\big\langle\alpha^2F\,\{&-[2n+1+f_0(\omega+\Omega)-f_0(\omega-\Omega)]\,f_1(\hat{\mathbf k},\omega)\\
&+[n+1-f_0(\omega)]\,f_1(\hat{\mathbf k}',\omega+\Omega)\\
&+[n+f_0(\omega)]\,f_1(\hat{\mathbf k}',\omega-\Omega)\}\big\rangle_{\hat{\mathbf k}'} .
\end{aligned}
\label{lin}
\end{equation}
Neither ${\rm Re}\,\Sigma$ nor $1+\lambda$ appears, at any temperature.

\paragraph{A4. High temperature.}
For $kT\gg\Omega$ at every phonon energy, $n\to kT/\Omega$ dominates each bracket and $f_1(\omega\pm\Omega)\to f_1(\omega)$. The solution is proportional to $\hat{\mathbf k}$, and the average over $\hat{\mathbf k}'$ of $\alpha^2F\,\hat{\mathbf k}'$ is $a_1\hat{\mathbf k}$. The right side of (\ref{lin}) reduces to $-2\pi\lambda_{\rm tr}kT\,f_1$, so
\begin{equation}
f_1=-\tau\,\mathbf F\cdot\mathbf v\,\partial_\omega f_0,\qquad \frac{\hbar}{\tau}=2\pi\lambda_{\rm tr}kT .
\end{equation}

\paragraph{A5. The current.}
Summing over spin and band states gives
\begin{equation}
\mathbf j=-2eN_0\int d\omega\,\langle\mathbf v f_1\rangle_{\hat{\mathbf k}}=\frac{2e^2N_0v_F^2}{3}\,\tau\,\mathbf E ,
\end{equation}
because $\int d\omega\,\partial_\omega f_0=-1$ and the angular average of $\hat k_x^2$ is $1/3$. Thus $\sigma=\varepsilon_0\omega_p^2\tau$, which is (\ref{claim}).

\paragraph{A6. On which side the linear law errs.}
Write $f_1=-\mathbf F\cdot\mathbf v\,(\partial_\omega f_0)\,\varphi(\omega)$ in (\ref{lin}) and set $P(\omega)=n f_0(\omega)[1-f_0(\omega+\Omega)]$. Detailed balance gives
\begin{equation}
\begin{aligned}
\hbar f_0(1-f_0)=2\pi\!\int_0^\infty\! d\Omega\,\{&a_0[P(\omega)+P(\omega-\Omega)]\varphi(\omega)\\
&-a_1[P(\omega)\varphi(\omega+\Omega)+P(\omega-\Omega)\varphi(\omega-\Omega)]\}.
\end{aligned}
\end{equation}
The operator acting on $\varphi$ is symmetric, and it is non-negative because $|a_1|\le a_0$. The Schwarz inequality with the trial function $\varphi=1$, together with $\int d\omega\,P=\Omega n(n+1)$, yields
\begin{equation}
\rho\le\frac{2\pi kT}{\hbar\varepsilon_0\omega_p^2}\int_0^\infty\!\frac{2\,d\Omega}{\Omega}\,(a_0-a_1)\left(\frac{x}{\sinh x}\right)^2,\qquad x=\frac{\Omega}{2kT}.
\label{bound}
\end{equation}
Since $x<\sinh x$, the resistivity from (\ref{lin}) lies below the linear law (\ref{claim}) at every finite temperature.

\section*{Route B: the Kubo formula at imaginary frequencies}

\paragraph{B1. The diamagnetic term.}
Let $\omega_n=(2n+1)\pi kT$ and $\nu_m=2\pi mkT$ with $m\ge1$; in this route $n$ is an integer index. Let $C(i\nu_m)$ be the current--current correlator. In a normal metal a static uniform vector potential drives no current, so the diamagnetic weight equals $C(0)$ and
\begin{equation}
\sigma(i\nu_m)=\frac{\hbar}{\nu_m}\,[C(0)-C(i\nu_m)].
\end{equation}
Each correlator is a sum over $n$ and an integral over $\xi$ of a product of two Green functions. That product falls off as the inverse square of the distance in the $(\omega_n,\xi)$ plane, so the order of the operations matters. The difference falls off as the inverse cube and converges absolutely, which permits integrating over $\xi$ first.

\paragraph{B2. The $\xi$ integrals.}
Write $G_n=1/(i\tilde\omega_n-\xi)$. From $\int d\xi\,G_n=-i\pi\,{\rm sgn}\,\omega_n$ the Migdal self-energy gives
\begin{equation}
\tilde\omega_n=\omega_n+\pi kT\sum_{n'}\lambda(n-n')\,{\rm sgn}\,\omega_{n'},\qquad
\lambda(l)=\int_0^\infty\! d\Omega\,\frac{2\Omega\,a_0(\Omega)}{\Omega^2+(2\pi kTl)^2}.
\end{equation}
Closing the contour gives
\begin{equation}
\int d\xi\,G_{n+m}G_n=\frac{2\pi}{\tilde\omega_{n+m}-\tilde\omega_n}\quad\text{for }\omega_n<0<\omega_{n+m},
\end{equation}
and zero otherwise. The condition selects a window $W$ of $m$ values of $n$. The term $C(0)$ has an empty window and contributes nothing in this order of integration.

\paragraph{B3. The ladder becomes an $m\times m$ system.}
Let $\Gamma_n$ be the current vertex divided by $v_F\hat{\mathbf k}$, and put $X_n=\Gamma_n/(\tilde\omega_{n+m}-\tilde\omega_n)$. The phonon ladder that matches the Migdal self-energy reads
\begin{equation}
\Gamma_n=1+2\pi kT\sum_{n'\in W}\lambda_1(n-n')X_{n'} ,
\end{equation}
with $\lambda_1(l)$ formed from $a_1$ as $\lambda(l)$ is from $a_0$. In $\tilde\omega_{n+m}-\tilde\omega_n$ the signs cancel outside the same window. Hence
\begin{equation}
\Big[\nu_m+2\pi kT\sum_{n'\in W}\lambda(n-n')\Big]X_n-2\pi kT\sum_{n'\in W}\lambda_1(n-n')X_{n'}=1,
\label{ladder}
\end{equation}
\begin{equation}
\sigma(i\nu_m)=\frac{\hbar\varepsilon_0\omega_p^2}{m}\sum_{n\in W}X_n .
\label{sig}
\end{equation}

\paragraph{B4. High temperature.}
Let $\Omega_{\max}$ be the largest phonon energy. For $l\ne0$, $\lambda(l)\le\lambda(0)\,[\Omega_{\max}/(2\pi kTl)]^2$. The terms of a row with $l\neq0$ therefore add up to at most $\lambda(0)\,\Omega_{\max}^2/[12(kT)^2]$, whatever $m$ is. Dropping them leaves $\lambda(0)=\lambda$ and $\lambda_1(0)=\lambda_1$, and each $X_n$ has the same value:
\begin{equation}
\sigma(i\nu_m)=\frac{\hbar\varepsilon_0\omega_p^2}{\nu_m+2\pi\lambda_{\rm tr}kT}.
\end{equation}
By Carlson's theorem these values fix the bounded analytic function in the upper half plane. Replacing $\nu_m$ by $-i\hbar$ times the angular frequency and letting that frequency go to zero gives (\ref{claim}).

\paragraph{B5. Low temperature, where $1+\lambda$ is at full strength.}
Let static defects add an elastic width $\gamma$ with vertex part $\gamma_1$, and set $\gamma_{\rm tr}=\gamma-\gamma_1>0$. In (\ref{ladder}) this adds $\gamma_{\rm tr}X_n$ to the left side. Let the phonon energies have a positive lower bound far above $\nu_m$. Then $\lambda(l)=\lambda$ and $\lambda_1(l)=\lambda_1$ to leading order throughout the window, and
\begin{equation}
\sigma(i\nu_m)=\frac{\hbar\varepsilon_0\omega_p^2}{\gamma_{\rm tr}+(1+\lambda_{\rm tr})\nu_m}.
\end{equation}
The enhancement multiplies the frequency. Taking $T\to0$ and then $\nu_m\to0$ gives $\sigma=\hbar\varepsilon_0\omega_p^2/\gamma_{\rm tr}$, with the bare $\omega_p$.

\paragraph{B6. The same cancellation in quasiparticle language.}
At low energy ${\rm Re}\,\Sigma=-\lambda\omega$ puts the pole of $G$ at $\xi/(1+\lambda)$. The velocity becomes $v_F/(1+\lambda)$, the density of states $N_0(1+\lambda)$ and the transport scattering rate $\gamma_{\rm tr}/[\hbar(1+\lambda)]$. In density of states times velocity squared over rate, the factors cancel:
\begin{equation}
\frac{N_0(1+\lambda)\,[v_F/(1+\lambda)]^2}{\gamma_{\rm tr}/[\hbar(1+\lambda)]}=\frac{\hbar N_0v_F^2}{\gamma_{\rm tr}} .
\end{equation}
Renormalising $\omega_p$ while leaving the rate bare would break this balance.

\section*{Numbers for a model wiring metal}

Take a model metal line at 300 K with phonon scattering alone. Its assumed parameters are $\lambda=$ 1.1, $\lambda_{\rm tr}=$ 0.9, a bare plasma energy $\hbar\omega_p=$ 9 eV and a single phonon energy of 20 meV. Equation (\ref{claim}) gives $\rho=$ 134 $\Omega\,$nm and a slope of 0.447 $\Omega\,$nm/K. Dividing $\omega_p^2$ by $1+\lambda$ at an unchanged rate would give 282 $\Omega\,$nm, which is the error that the cancellation forbids. The bound (\ref{bound}) places the model's resistivity at or below 128 $\Omega\,$nm.

The leading-order level width $2\pi\lambda kT$ is 179 meV, while $kT$ is 25.9 meV. The width exceeds the thermal energy, so the model has no sharp quasiparticles in the thermal window, and the derivations still hold under their premises.

\section*{What each route assumes}

\paragraph{Common premises.}
Both routes take a spherical Fermi surface, constant $v_F$ and $N_0$ over an unbounded range of $\xi$, equilibrium phonons, a Migdal self-energy independent of $\xi$, and linear response to a uniform field. For (\ref{claim}) both add that every phonon energy is small compared with $kT$.

\paragraph{Route A alone.}
It assumes that the first-order gradient expansion holds. It works at real energies and static field, and it removes ${\rm Re}\,\Sigma$ from the dc problem at any temperature.

\paragraph{Route B alone.}
It assumes the gauge condition on $C(0)$, the ladder that matches the self-energy, and analytic continuation from the points $i\nu_m$. It makes no gradient expansion. It evaluates the dc limit in two regimes: hot phonons, and cold phonons with static defects.